# Why slab surface energies drift with thickness, and two cures: a numerical check

```python
"""
Result under test: slab free energies obey F_N = N*e_s + 2*gamma_s + delta_N.
e_s is the bulk energy with the slab's in-plane k mesh and k_z fully integrated.
A separate bulk reference e_ref makes the surface energy drift by
(e_s - e_ref)/2 per layer. The Boettger increment F_N - F_(N-1) and the
Fiorentini-Methfessel linear fit take e_s from the slabs and remove the drift.

Model: simple cubic s band, hopping -t, (001) slabs of N layers, two spins,
Fermi-Dirac free energy at temperature kT, energies in eV per in-plane cell.
Main case: one electron per site, for which mu = 0 by symmetry.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

t = 1.0
kT = 0.1
lattice_angstrom = 3.0
n_slab = 6
n_ref = 12
n_dense = 48
nz_converged = 400


def omega(energy):
    """Grand potential of one spatial level measured from mu, both spins."""
    return -2 * kT * np.logaddexp(0, -energy / kT)


def inplane_band(n):
    k = 2 * np.pi * np.arange(n) / n
    return (-2 * t * (np.cos(k)[:, None] + np.cos(k)[None, :])).ravel()


def slab_levels(layers, band):
    chain = -t * (np.eye(layers, k=1) + np.eye(layers, k=-1))
    matrices = chain[None] + band[:, None, None] * np.eye(layers)[None]
    return np.linalg.eigvalsh(matrices)


def bulk_energy(n, nz):
    kz = 2 * np.pi * np.arange(nz) / nz
    return omega(inplane_band(n)[:, None] - 2 * t * np.cos(kz)).mean()


def surface_formula(n):
    """Surface energy from bulk quantities only."""
    band = inplane_band(n)
    ends = 0.5 * (omega(band - 2 * t) + omega(band + 2 * t)).mean()
    return 0.5 * (bulk_energy(n, nz_converged) - ends)


# Slab energies by diagonalization
band = inplane_band(n_slab)
F = {}
for N in range(1, 61):
    levels = slab_levels(N, band)
    F[N] = omega(levels).sum() / len(band)
    electrons = 2 * expit(-levels / kT).sum() / len(band)
    assert abs(electrons - N) < 1e-9

# In-plane mesh equals a real-space periodic supercell at Gamma
ring = -t * (np.roll(np.eye(n_slab), 1, axis=0)
             + np.roll(np.eye(n_slab), -1, axis=0))
one = np.eye(n_slab)
stack3 = -t * (np.eye(3, k=1) + np.eye(3, k=-1))
H_super = (np.kron(np.kron(ring, one), np.eye(3))
           + np.kron(np.kron(one, ring), np.eye(3))
           + np.kron(np.kron(one, one), stack3))
F_super = omega(np.linalg.eigvalsh(H_super)).sum() / n_slab**2
assert abs(F_super - F[3]) < 1e-10

# Bulk energies and surface energy from the derived expressions
e_s = bulk_energy(n_slab, nz_converged)
e_ref = bulk_energy(n_ref, n_ref)
e_cube = bulk_energy(n_slab, n_slab)
e_dense = bulk_energy(n_dense, nz_converged)
gamma_s = surface_formula(n_slab)
gamma_dense = surface_formula(n_dense)
assert abs(F[60] - F[59] - e_s) < 1e-7
assert abs(F[60] - 60 * e_s - 2 * gamma_s) < 1e-7

# Finite-thickness term from the complex poles of the Fermi function
matsubara = np.pi * kT * (2 * np.arange(-300, 300) + 1)
k_pole = np.arccos((band[:, None] - 1j * matsubara[None, :]) / (2 * t))
k_pole = np.where(k_pole.imag > 0, k_pole, -k_pole)


def delta_formula(layers):
    q = np.exp(2j * (layers + 1) * k_pole)
    return (-2 * kT * np.log(1 - q).sum(axis=1)).mean().real


for N in (4, 7, 12, 20):
    assert abs(F[N] - N * e_s - 2 * gamma_s - delta_formula(N)) < 1e-9
kappa = np.arcsinh(np.pi * kT / (2 * t))
assert abs(k_pole.imag.min() - kappa) < 1e-10

# Drift with separate references
naive = {N: (F[N] - N * e_ref) / 2 for N in F}
cube = {N: (F[N] - N * e_cube) / 2 for N in F}
drift_seen = (naive[60] - naive[50]) / 10
drift_predicted = (e_s - e_ref) / 2
drift_cube = (cube[60] - cube[50]) / 10
assert abs(drift_seen - drift_predicted) < 1e-7
assert abs(drift_seen) > 1e-5 and abs(drift_cube) > 1e-5

# Boettger increment and linear fit
boettger = {N: (F[N] - N * (F[N] - F[N - 1])) / 2 for N in F if N > 1}
assert abs(boettger[60] - gamma_s) < 1e-6
thick = np.arange(40, 61)
slope_thick, intercept_thick = np.polyfit(thick, [F[N] for N in thick], 1)
assert abs(intercept_thick / 2 - gamma_s) < 1e-5
window = np.arange(12, 25)
F_window = np.array([F[N] for N in window])
e_fit, intercept = np.polyfit(window, F_window, 1)
gamma_fit = intercept / 2
fitted = {N: (F[N] - N * e_fit) / 2 for N in F}
assert abs(np.mean([fitted[N] for N in window]) - gamma_fit) < 1e-10
worst_boettger = max(abs(boettger[N] - gamma_s) for N in window)
assert abs(gamma_fit - gamma_s) < worst_boettger

# Propagation of independent errors in the slab energies
noise = 0.001
rng = np.random.default_rng(7)
samples = F_window[:, None] + noise * rng.standard_normal((len(window), 20000))
last = window[-1]
mc_boettger = np.std((samples[-1] - last * (samples[-1] - samples[-2])) / 2)
mc_fit = np.std(np.polyfit(window, samples, 1)[1] / 2)
center = window.mean()
spread = ((window - center)**2).sum()
sd_boettger = noise / 2 * np.sqrt(last**2 + (last - 1)**2)
sd_fit = noise / 2 * np.sqrt(1 / len(window) + center**2 / spread)
assert abs(mc_boettger / sd_boettger - 1) < 0.03
assert abs(mc_fit / sd_fit - 1) < 0.03


# Half-filled chain at zero temperature: Boettger gamma does not converge
def chain_levels(layers):
    return eigh_tridiagonal(np.zeros(layers), -t * np.ones(layers - 1),
                            eigvals_only=True)


def chain_ground(layers):
    levels = chain_levels(layers)
    return 2 * levels[levels < 0].sum()


E0 = {N: chain_ground(N) for N in range(20, 402)}
gamma_chain = t - 2 * t / np.pi
chain_even = (E0[400] - 400 * (E0[400] - E0[399])) / 2
chain_odd = (E0[401] - 401 * (E0[401] - E0[400])) / 2
assert abs(chain_even - gamma_chain - np.pi * t / 4) < 0.01
assert abs(chain_odd - gamma_chain + np.pi * t / 4) < 0.01
chain_fit = []
for first, final in ((20, 40), (200, 400)):
    x = np.arange(first, final + 1)
    chain_fit.append(np.polyfit(x, [E0[N] for N in x], 1)[1] / 2)
assert abs(chain_fit[0] - gamma_chain) < 0.05
assert abs(chain_fit[1] - gamma_chain) < 0.005

# Fixed electron number away from half filling: tail a/N
filling = 0.2
n_tail = 16
band_tail = inplane_band(n_tail)


def helmholtz(levels, electrons):
    energies = band_tail[:, None] + levels[None, :]

    def excess(mu):
        count = 2 * expit((mu - energies) / kT).sum() / len(band_tail)
        return count - electrons

    mu = brentq(excess, -9, 9, xtol=1e-13)
    value = omega(energies - mu).sum() / len(band_tail) + mu * electrons
    return value, mu


kz = 2 * np.pi * np.arange(nz_converged) / nz_converged
kz_levels = -2 * t * np.cos(kz)
f_total, mu_bulk = helmholtz(kz_levels, filling * nz_converged)
f_bulk = f_total / nz_converged


def surface_grand(mu):
    bulk = omega(band_tail[:, None] + kz_levels - mu).mean()
    low = omega(band_tail - 2 * t - mu).mean()
    high = omega(band_tail + 2 * t - mu).mean()
    return bulk - 0.5 * (low + high)


def density(mu):
    return 2 * expit((mu - band_tail[:, None] - kz_levels) / kT).mean()


h = 1e-4
S_prime = (surface_grand(mu_bulk + h) - surface_grand(mu_bulk - h)) / (2 * h)
D = (density(mu_bulk + h) - density(mu_bulk - h)) / (2 * h)
tail_predicted = S_prime**2 / (2 * D)
F_tail = {N: helmholtz(chain_levels(N), filling * N)[0]
          for N in (200, 399, 400)}
S_bulk = surface_grand(mu_bulk)
scaled = {N: N * (F_tail[N] - N * f_bulk - S_bulk) for N in (200, 400)}
tail_seen = 2 * scaled[400] - scaled[200]
assert abs(tail_seen / tail_predicted - 1) < 0.02
gamma_b_tail = (F_tail[400] - 400 * (F_tail[400] - F_tail[399])) / 2
tail_boettger = 400 * (gamma_b_tail - S_bulk / 2)
assert abs(tail_boettger / tail_predicted - 1) < 0.05

to_SI = constants.e / (lattice_angstrom * constants.angstrom)**2
print(f"hopping t = {t:.1f} eV, kT = {kT:.1f} eV")
print(f"lattice constant = {lattice_angstrom:.1f} angstrom")
print(f"slab in-plane mesh = {n_slab} x {n_slab}")
print(f"separate bulk mesh = {n_ref} x {n_ref} x {n_ref}")
print(f"dense in-plane mesh = {n_dense} x {n_dense}")
print(f"k_z points for converged bulk = {nz_converged}")
print(f"e_s, slab in-plane mesh, k_z converged = {e_s:.6f} eV/layer")
print(f"e_ref, separate bulk mesh = {e_ref:.6f} eV/layer")
print(f"bulk energy, {n_slab}x{n_slab}x{n_slab} mesh = {e_cube:.6f} eV/layer")
print(f"bulk energy, dense mesh = {e_dense:.6f} eV/layer")
print(f"predicted drift = {1000*drift_predicted:.4f} meV/layer")
print(f"drift seen, N = 50 to 60 = {1000*drift_seen:.4f} meV/layer")
print(f"drift with {n_slab}x{n_slab}x{n_slab} bulk = {1000*drift_cube:.4f} meV/layer")
print(f"slowest decay factor per layer = {np.exp(-2*kappa):.4f}")
print("Surface energies in meV per surface cell:")
print("  N   separate bulk   Boettger   fitted slope")
for N in (4, 8, 12, 13, 16, 20, 23, 24, 40, 60):
    print(f"{N:3d} {1000*naive[N]:13.3f} {1000*boettger[N]:12.3f}"
          f" {1000*fitted[N]:12.3f}")
print(f"fit window: N = {window[0]} to {window[-1]}")
print(f"fitted bulk energy = {e_fit:.6f} eV/layer")
print(f"half intercept of fit = {1000*gamma_fit:.3f} meV/cell")
print(f"gamma_s from bulk formula = {1000*gamma_s:.3f} meV/cell")
print(f"gamma_s = {gamma_s*to_SI:.4f} J/m^2")
print(f"gamma, dense in-plane mesh = {1000*gamma_dense:.3f} meV/cell")
print(f"in-plane error of gamma_s = {1000*(gamma_s-gamma_dense):.3f} meV/cell")
print(f"largest Boettger error in window = {1000*worst_boettger:.3f} meV/cell")
print(f"assumed noise per slab energy = {1000*noise:.1f} meV")
print(f"noise in Boettger gamma, N = {last}: {1000*sd_boettger:.2f} meV/cell")
print(f"noise in half intercept = {1000*sd_fit:.2f} meV/cell")
print("Half-filled chain, zero temperature, energy per end:")
print(f"  exact limit = {gamma_chain:.4f} eV")
print(f"  Boettger, N = 400: {chain_even:.4f} eV")
print(f"  Boettger, N = 401: {chain_odd:.4f} eV")
print(f"  fit, N = 20 to 40: {chain_fit[0]:.4f} eV")
print(f"  fit, N = 200 to 400: {chain_fit[1]:.4f} eV")
print(f"Tail test: {filling:.1f} electrons/site, {n_tail} x {n_tail} mesh")
print(f"  predicted a = {1000*tail_predicted:.3f} meV")
print(f"  a from slab energies = {1000*tail_seen:.3f} meV")
print(f"  N times Boettger error, N = 400: {1000*tail_boettger:.3f} meV")
print("all good")
```

It prints:

```
hopping t = 1.0 eV, kT = 0.1 eV
lattice constant = 3.0 angstrom
slab in-plane mesh = 6 x 6
separate bulk mesh = 12 x 12 x 12
dense in-plane mesh = 48 x 48
k_z points for converged bulk = 400
e_s, slab in-plane mesh, k_z converged = -2.011990 eV/layer
e_ref, separate bulk mesh = -2.005731 eV/layer
bulk energy, 6x6x6 mesh = -2.015406 eV/layer
bulk energy, dense mesh = -2.009533 eV/layer
predicted drift = -3.1295 meV/layer
drift seen, N = 50 to 60 = -3.1295 meV/layer
drift with 6x6x6 bulk = 1.7082 meV/layer
slowest decay factor per layer = 0.7313
Surface energies in meV per surface cell:
  N   separate bulk   Boettger   fitted slope
  4       140.755      260.575      153.162
  8       141.886      209.616      166.702
 12       129.587      204.764      166.811
 13       128.313      144.877      168.638
 16       118.010      177.076      167.641
 20       105.728      171.459      167.768
 23        96.433      166.559      167.778
 24        93.239      169.900      167.686
 40        43.194      168.387      167.272
 60       -19.396      168.374      166.721
fit window: N = 12 to 24
fitted bulk energy = -2.011935 eV/layer
half intercept of fit = 167.817 meV/cell
gamma_s from bulk formula = 168.374 meV/cell
gamma_s = 0.2997 J/m^2
gamma, dense in-plane mesh = 172.113 meV/cell
in-plane error of gamma_s = -3.739 meV/cell
largest Boettger error in window = 36.390 meV/cell
assumed noise per slab energy = 1.0 meV
noise in Boettger gamma, N = 24: 16.62 meV/cell
noise in half intercept = 0.68 meV/cell
Half-filled chain, zero temperature, energy per end:
  exact limit = 0.3634 eV
  Boettger, N = 400: 1.1475 eV
  Boettger, N = 401: -0.4194 eV
  fit, N = 20 to 40: 0.3695 eV
  fit, N = 200 to 400: 0.3643 eV
Tail test: 0.2 electrons/site, 16 x 16 mesh
  predicted a = 21.359 meV
  a from slab energies = 21.359 meV
  N times Boettger error, N = 400: 21.381 meV
all good
```
